# Steady Eley-Rideal Loss of Radicals at a Wall and in Pores: a program that tests the result

```python
"""
Result under test: steady Eley-Rideal loss probability of radicals,
    gamma = 2 s p / (s + p),
s = adsorption probability per arrival on an empty site,
p = abstraction probability per arrival on a filled site.
theta = fraction of filled sites; F = arrivals per site per second.
Also tested: transient, thermal desorption, inert area, hopping of weakly
held arrivals, and the decay length d/sqrt(3 gamma) in a pore of diameter d.
The example is O atoms on SiO2 pore walls with rough typical parameters.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

random.seed(12)
rng = np.random.default_rng(12)


def loss_formula(s, p):
    return 2 * s * p / (s + p)


def hopping_formula(direct_loss, leave):
    return direct_loss / (direct_loss + leave - direct_loss * leave)


def pore_depth(diameter, loss):
    return diameter / math.sqrt(3 * loss)


def markov_site(s, p):
    """Stationary coverage and loss from the arrival-by-arrival chain."""
    transition = np.array([[1 - s, p], [s, 1 - p]])
    system = np.vstack([transition - np.eye(2), np.ones(2)])
    empty, filled = np.linalg.lstsq(system, np.array([0, 0, 1.0]),
                                    rcond=None)[0]
    return filled, s * empty + p * filled


def simulate_surface(s, p, leave, active_fraction, arrivals=300000):
    """Follow single arrivals; leave=1 means one site visit per arrival."""
    sites = 1000
    active = round(active_fraction * sites)
    filled = [False] * active
    number_filled = lost = molecules = coverage_sum = 0
    warmup = 30000
    for arrival in range(arrivals + warmup):
        if arrival == warmup:
            lost = molecules = coverage_sum = 0
        coverage_sum += number_filled
        while True:
            site = int(random.random() * sites)
            if site < active:
                if filled[site]:
                    if random.random() < p:
                        filled[site] = False
                        number_filled -= 1
                        lost += 1
                        molecules += 1
                        break
                elif random.random() < s:
                    filled[site] = True
                    number_filled += 1
                    lost += 1
                    break
            if random.random() < leave:
                break
    return (lost / arrivals, molecules / arrivals,
            coverage_sum / (arrivals * active))


def simulate_desorption(s, p, ratio, arrivals=400000):
    """One site; ratio = desorption rate / arrival rate. Net loss."""
    filled = False
    net = 0
    for _ in range(arrivals):
        if filled and random.random() < ratio / (1 + ratio):
            filled = False
            net -= 1
        if filled:
            if random.random() < p:
                filled = False
                net += 1
        elif random.random() < s:
            filled = True
            net += 1
    return net / arrivals


# Stationary chain against the formula and its bounds
for s_try in (0.001, 0.05, 0.3, 0.9, 1.0):
    for p_try in (0.0005, 0.02, 0.3, 1.0):
        cover, loss = markov_site(s_try, p_try)
        assert abs(cover - s_try / (s_try + p_try)) < 1e-9
        assert abs(loss - loss_formula(s_try, p_try)) < 1e-9
        smaller = min(s_try, p_try)
        assert smaller - 1e-9 <= loss <= 2 * smaller + 1e-9

# Event simulations; tolerances are several statistical standard errors
s_mc, p_mc, active_mc, leave_mc = 0.3, 0.1, 0.6, 0.25
full_mc = simulate_surface(s_mc, p_mc, 1.0, 1.0)
inert_mc = simulate_surface(s_mc, p_mc, 1.0, active_mc)
hop_mc = simulate_surface(s_mc, p_mc, leave_mc, active_mc)
g_mc = loss_formula(s_mc, p_mc)
hop_expected = hopping_formula(active_mc * g_mc, leave_mc)
assert abs(full_mc[0] - g_mc) < 0.005
assert abs(full_mc[1] - g_mc / 2) < 0.004
assert abs(inert_mc[0] - active_mc * g_mc) < 0.005
assert abs(hop_mc[0] - hop_expected) < 0.006
for result in (full_mc, inert_mc, hop_mc):
    assert abs(result[2] - s_mc / (s_mc + p_mc)) < 0.015
ratio_mc = 0.2
des_mc = simulate_desorption(s_mc, p_mc, ratio_mc)
des_expected = 2 * s_mc * p_mc / (s_mc + p_mc + ratio_mc)
assert abs(des_mc - des_expected) < 0.005

# Example inputs: rough typical values
s, p = 0.05, 0.002
temperature = 525.0                    # K
o_pressure, total_pressure = 0.01, 1.0  # Torr
site_density = 5.0                     # per nm^2
diameter = 2.0                         # nm
abstraction_barrier = 0.15             # eV
physisorption_well, hop_barrier = 0.15, 0.075  # eV
bond_energy, attempt_rate = 2.0, 1e13  # eV, 1/s
collision_area = 0.4                   # nm^2

kT = const.k * temperature
kT_eV = kT / const.e
mass = 15.999 * const.atomic_mass
pressure_pa = o_pressure * const.torr
flux = pressure_pa / math.sqrt(2 * math.pi * mass * kT)
# One-sided Maxwell flux by quadrature in units of the thermal speed
speed = math.sqrt(kT / mass)
one_sided = quad(lambda x: x * math.exp(-x * x / 2)
                 / math.sqrt(2 * math.pi), 0, 12)[0]
assert abs(pressure_pa / kT * speed * one_sided / flux - 1) < 1e-8
flux_nm = flux * 1e-18
arrival_rate = flux_nm / site_density

theta = s / (s + p)
gamma = loss_formula(s, p)
tau = 1 / (arrival_rate * (s + p))
settle = tau * math.log((s - p) * theta / (0.1 * gamma))

# Transient from the two-state generator, from empty and full surfaces
generator = arrival_rate * np.array([[-s, p], [s, -p]])
for theta0 in (0.0, 1.0):
    for time in (0.0, 0.4 * tau, 2 * tau, settle):
        empty, filled = expm(generator * time) @ [1 - theta0, theta0]
        formula = gamma + (s - p) * (theta - theta0) * math.exp(-time / tau)
        assert abs(s * empty + p * filled - formula) < 1e-10
empty, filled = expm(generator * settle) @ [1.0, 0.0]
assert abs((s * empty + p * filled) / gamma - 1.1) < 1e-6

# Mean square axial flight for cosine emission, by midpoint quadrature
points = 1500
angle = (np.arange(points) + 0.5) * math.pi / (2 * points)
polar, azimuth = angle[:, None], angle[None, :]
normal = np.cos(polar)
across = np.sin(polar) * np.cos(azimuth)
axial = np.sin(polar) * np.sin(azimuth)
flight = normal * axial / (normal**2 + across**2)
weight = 2 * np.sin(polar) * np.cos(polar) * math.pi / (2 * points)
mean_square = float(np.sum(weight * flight**2) / points)
# The integrand has an integrable corner singularity: error of grid size
assert abs(mean_square - 2 / 3) < 0.004

# Random walk of atoms in a long pore until each is lost at the wall
depth = pore_depth(diameter, gamma)
position = np.zeros(40000)
lost_positions = []
while position.size:
    u = rng.random(position.size)
    phi = 2 * math.pi * rng.random(position.size)
    normal = np.sqrt(u)
    across = np.sqrt(1 - u) * np.cos(phi)
    axial = np.sqrt(1 - u) * np.sin(phi)
    position = position + diameter * normal * axial / (normal**2 + across**2)
    dies = rng.random(position.size) < gamma
    lost_positions.append(np.abs(position[dies]))
    position = position[~dies]
lost_positions = np.concatenate(lost_positions)
walk_depth = float(np.quantile(lost_positions, 1 - math.exp(-1)))
# Long flights correct the diffusion result at relative order diameter/depth
assert abs(walk_depth / depth - 1) < diameter / depth

# Effects left out of the direct model
leave = 1 / (1 + math.exp((physisorption_well - hop_barrier) / kT_eV))
gamma_hop = hopping_formula(gamma, leave)
desorption = attempt_rate * math.exp(-bond_energy / kT_eV)
gamma_des = 2 * s * p / (s + p + desorption / arrival_rate)
critical_bond = kT_eV * math.log(attempt_rate * tau)
free_path = kT / (math.sqrt(2) * collision_area * 1e-18
                  * total_pressure * const.torr)


def p_at(other_temperature):
    return p * math.exp(-abstraction_barrier * const.e / const.k
                        * (1 / other_temperature - 1 / temperature))


print(f"Test case s, p: {s_mc}, {p_mc}")
print(f"Test loss, simulated / formula: {full_mc[0]:.4f} / {g_mc:.4f}")
print(f"Test molecules per arrival, simulated: {full_mc[1]:.4f}")
print(f"Test coverage, simulated: {full_mc[2]:.3f}")
print(f"Active fraction in inert-area test: {active_mc}")
print(f"Inert-area loss, simulated / formula: {inert_mc[0]:.4f} / "
      f"{active_mc * g_mc:.4f}")
print(f"Leaving probability in hopping test: {leave_mc}")
print(f"Hopping loss, simulated / formula: {hop_mc[0]:.4f} / "
      f"{hop_expected:.4f}")
print(f"Hopping coverage, simulated: {hop_mc[2]:.3f}")
print(f"Desorption/arrival ratio in test: {ratio_mc}")
print(f"Desorption net loss, simulated / formula: {des_mc:.4f} / "
      f"{des_expected:.4f}")
print(f"Example s, p: {s}, {p}")
print(f"Temperature: {temperature:.0f} K; kT: {kT_eV:.5f} eV")
print(f"O pressure: {o_pressure} Torr; total: {total_pressure} Torr")
print(f"Site density: {site_density} per nm^2")
print(f"O flux: {flux_nm:.4g} per nm^2 per s")
print(f"Arrivals per site: {arrival_rate:.4g} per s")
print(f"Steady coverage: {theta:.4f}")
print(f"Steady loss probability: {gamma:.6f}")
print(f"Molecules per arrival: {gamma / 2:.6f}")
print(f"Relaxation time: {tau * 1e3:.3f} ms")
print(f"Time from empty to within 10% of steady loss: {settle*1e3:.2f} ms")
print(f"Pore diameter: {diameter} nm")
print(f"Mean square axial flight / diameter^2: {mean_square:.4f}")
print(f"Pore decay length, formula: {depth:.2f} nm")
print(f"Pore 1/e depth, random walk: {walk_depth:.2f} nm")
print(f"Diameter / decay length: {diameter / depth:.3f}")
print(f"Physisorption well: {physisorption_well} eV; "
      f"hop barrier: {hop_barrier} eV")
print(f"Leaving probability per visit: {leave:.4f}")
print(f"Loss with hopping, all arrivals trapped: {gamma_hop:.5f}")
print(f"Ratio to direct loss: {gamma_hop / gamma:.2f}")
print(f"Formula decay length with that loss, motion in hops left out: {pore_depth(diameter, gamma_hop):.2f} nm")
print(f"Bond energy: {bond_energy} eV; attempt rate: {attempt_rate:.0e} per s")
print(f"Desorption rate: {desorption:.2e} per s")
print(f"Abstraction rate per filled site: {p * arrival_rate:.2f} per s")
print(f"Relative loss change by desorption: {1 - gamma_des / gamma:.1e}")
print(f"Bond energy where desorption rate = 1/tau: {critical_bond:.3f} eV")
print(f"Abstraction barrier: {abstraction_barrier} eV")
for other in (500.0, 300.0):
    changed = loss_formula(s, p_at(other))
    print(f"At {other:.0f} K: p = {p_at(other):.3e}, loss = {changed:.3e}, "
          f"depth = {pore_depth(diameter, changed):.1f} nm")
print(f"Gas collision cross-section: {collision_area} nm^2")
print(f"Gas mean free path: {free_path * 1e9:.3g} nm")
print("all assertions hold")
```

Output:

```
Test case s, p: 0.3, 0.1
Test loss, simulated / formula: 0.1502 / 0.1500
Test molecules per arrival, simulated: 0.0751
Test coverage, simulated: 0.750
Active fraction in inert-area test: 0.6
Inert-area loss, simulated / formula: 0.0891 / 0.0900
Leaving probability in hopping test: 0.25
Hopping loss, simulated / formula: 0.2840 / 0.2835
Hopping coverage, simulated: 0.748
Desorption/arrival ratio in test: 0.2
Desorption net loss, simulated / formula: 0.1004 / 0.1000
Example s, p: 0.05, 0.002
Temperature: 525 K; kT: 0.04524 eV
O pressure: 0.01 Torr; total: 1.0 Torr
Site density: 5.0 per nm^2
O flux: 3.833e+04 per nm^2 per s
Arrivals per site: 7666 per s
Steady coverage: 0.9615
Steady loss probability: 0.003846
Molecules per arrival: 0.001923
Relaxation time: 2.509 ms
Time from empty to within 10% of steady loss: 12.01 ms
Pore diameter: 2.0 nm
Mean square axial flight / diameter^2: 0.6663
Pore decay length, formula: 18.62 nm
Pore 1/e depth, random walk: 17.94 nm
Diameter / decay length: 0.107
Physisorption well: 0.15 eV; hop barrier: 0.075 eV
Leaving probability per visit: 0.1601
Loss with hopping, all arrivals trapped: 0.02355
Ratio to direct loss: 6.12
Formula decay length with that loss, motion in hops left out: 7.52 nm
Bond energy: 2.0 eV; attempt rate: 1e+13 per s
Desorption rate: 6.32e-07 per s
Abstraction rate per filled site: 15.33 per s
Relative loss change by desorption: 1.6e-09
Bond energy where desorption rate = 1/tau: 1.083 eV
Abstraction barrier: 0.15 eV
At 500 K: p = 1.694e-03, loss = 3.278e-03, depth = 20.2 nm
At 300 K: p = 1.664e-04, loss = 3.316e-04, depth = 63.4 nm
Gas collision cross-section: 0.4 nm^2
Gas mean free path: 9.61e+04 nm
all assertions hold
```
